# Why SnO has a larger tin-119 isomer shift than SnO2

A tin-oxide film can contain Sn(II), Sn(IV) or both. The distinction matters for its electronics, since SnO is used as a p-type semiconductor and SnO$_2$ as an n-type one. It also matters for tin-oxo resists, where exposure and baking alter the bonding around tin. When such material absorbs the gamma rays of a tin-119 source, the SnO line is centred roughly 2.7 mm/s above the SnO$_2$ line. Tin(II) has lost fewer electrons, but that alone does not explain the order. The answer needs one fact about electrons and one about the nucleus.

## What the velocity measures

Let the source emit photons of energy $E_s$ and move towards the absorber at velocity $v\ll c$. The absorber receives the energy $E_s(1+v/c)$. Resonance requires this to equal the absorber's transition energy $E_a$, so

$$
E_s\left(1+\frac vc\right)=E_a
\quad\Rightarrow\quad
\delta\equiv v=\frac{c\,(E_a-E_s)}{E_s}\simeq\frac{c\,(E_a-E_s)}{E_\gamma}.
$$

Approach counts as positive. In the denominator $E_s$ may be replaced by the nominal gamma energy $E_\gamma$, because the two differ by a negligible fraction. A larger $\delta$ therefore means a larger transition energy in the absorber. With the same source for both oxides, $E_s$ cancels:

$$
\delta_{\rm II}-\delta_{\rm IV}=\frac{c}{E_\gamma}\,(E_{\rm II}-E_{\rm IV}). \tag{1}
$$

## How nuclear size enters the energy

In Gaussian units, let the nuclear charge density be $Ze\rho_N(s)$, spherical and with $\int\rho_N\,d^3s=1$. Divide it into thin shells. A shell of charge $q$ and radius $s$ has the potential $q/r$ outside, as a point charge would, but the constant potential $q/s$ inside. An electron of charge $-e$ at $r<s$ therefore has a potential energy higher than for a point charge by

$$
-e\left(\frac qs-\frac qr\right)=eq\left(\frac1r-\frac1s\right)>0 .
$$

The volume integral of this difference is

$$
eq\int_0^s4\pi r^2\left(\frac1r-\frac1s\right)dr
=4\pi eq\left(\frac{s^2}{2}-\frac{s^2}{3}\right)=\frac{2\pi}{3}\,eq\,s^2 .
$$

Summing over shells replaces $q s^2$ by $Ze\langle r^2\rangle$, where $\langle r^2\rangle=\int s^2\rho_N\,d^3s$. If the electron number density has a nearly constant value $n$ across the nucleus, the energy due to finite size is

$$
E_{\rm size}=\frac{2\pi}{3}Ze^2\,n\,\langle r^2\rangle . \tag{2}
$$

A larger nucleus costs energy because electrons inside it feel a weaker attraction. Only the mean-square radius of the charge distribution enters at this order.

In tin the constancy of $n$ needs care. For a point nucleus the Dirac density of an s electron diverges at the origin, so "the density at $r=0$" is not a safe quantity. A Gaussian nucleus gives a sharper definition. Take

$$
\rho_N=\frac{e^{-r^2/2\sigma^2}}{(2\pi\sigma^2)^{3/2}},\qquad
\langle r^2\rangle=3\sigma^2,\qquad
V=-\frac{Ze^2}{r}\,{\rm erf}\!\left(\frac{r}{\sqrt2\,\sigma}\right).
$$

Since $d\,{\rm erf}(u)/du=(2/\sqrt\pi)e^{-u^2}$ and here $du/d\sigma=-r/(\sqrt2\,\sigma^2)$,

$$
\frac{\partial V}{\partial\sigma}
=Ze^2\sqrt{\frac2\pi}\,\frac{e^{-r^2/2\sigma^2}}{\sigma^2}
=Ze^2\sqrt{\frac2\pi}\,(2\pi)^{3/2}\sigma\,\rho_N
=4\pi Ze^2\sigma\rho_N .
$$

Dividing by $d\langle r^2\rangle/d\sigma=6\sigma$ gives $\partial V/\partial\langle r^2\rangle=(2\pi/3)Ze^2\rho_N$.

The orbitals also readjust when the nucleus grows, but this does not change the first derivative of the energy. At self-consistency, varying orbital $\psi_i$ with occupation $f_i$ changes the energy by $f_i\varepsilon_i\,\delta\langle\psi_i|\psi_i\rangle$, where $\varepsilon_i$ is its eigenvalue. This vanishes because the norm is fixed. What remains is the explicit change of $V$:

$$
\frac{dE}{d\langle r^2\rangle}=\int n(\mathbf r)\frac{\partial V}{\partial\langle r^2\rangle}d^3r
=\frac{2\pi}{3}Ze^2\,\bar n,\qquad
\bar n=\int n\,\rho_N\,d^3r . \tag{3}
$$

For a Gaussian nucleus the contact density $\bar n$ is thus the electron density averaged over the nuclear charge. Other shapes give another weight: for a uniform sphere of radius $R$ it is proportional to $1-r^2/R^2$. The weights agree only when $n$ is constant across the nucleus.

## The two factors

Let $\Delta\langle r^2\rangle$ be the value for the excited nucleus minus that for the ground state. The rough value used here is 0.007 fm$^2$. With an rms radius of 4.6 fm, $\langle r^2\rangle$ is about 21 fm$^2$, so the change is about 0.03 % and the linear form (3) suffices. In compound $a$ the transition energy is

$$
E_a=E_0+\frac{2\pi}{3}Ze^2\,\bar n_a\,\Delta\langle r^2\rangle ,
$$

where $E_0$ does not depend on the compound. Inserting this in (1) gives

$$
\delta_{\rm II}-\delta_{\rm IV}
=\underbrace{\frac{2\pi}{3}\frac{cZe^2}{E_\gamma}\Delta\langle r^2\rangle}_{\alpha}
\,(\bar n_{\rm II}-\bar n_{\rm IV}). \tag{4}
$$

The shift is a product. SnO has the larger shift if both factors are positive, and it would also have it if both were negative. Each sign therefore needs its own support.

For $Z=50$ and $E_\gamma=24$ keV, with $e^2=1.440\times10^6$ eV fm and a cubic bohr of $1.482\times10^{14}$ fm$^3$,

$$
\alpha=\frac{104.7\times1.440\times10^6\times0.007}{1.482\times10^{14}}\ {\rm eV}
\times\frac{2.998\times10^{11}\ {\rm mm/s}}{2.4\times10^4\ {\rm eV}}
=0.0890\ {\rm mm/s}
$$

per bohr$^{-3}$ of contact density. Since $\Delta\langle r^2\rangle$ is given to one figure, its rounding alone leaves $\alpha$ uncertain by about 7 %.

## Why tin(II) has the larger contact density

Near the nucleus a nonrelativistic orbital of angular momentum $l$ varies as $r^l$, so its density varies as $r^{2l}$. Only $l=0$ leaves a finite density at the centre. In the Dirac equation a p$_{1/2}$ electron also reaches the nucleus, because its small component has s character, but its contribution is much weaker. In the ionic picture Sn$^{2+}$ keeps two 5s electrons outside the closed 4d shell, while Sn$^{4+}$ keeps none.

The sizes below come from spherical, spin-unpolarised Dirac–Kohn–Sham atoms in the local density approximation, with Slater exchange, VWN correlation and a Gaussian nucleus. The contact densities of the free Sn$^{2+}$ and Sn$^{4+}$ ions are 184,123.44 and 184,034.57 bohr$^{-3}$. The chemical signal is their difference, 88.9 bohr$^{-3}$, or about 0.05 % of the total. The digits hold for this model only. A uniform nucleus of the same rms radius raises the Sn$^{2+}$ value by about 0.5 % and gives a difference of 89.3. A relativistic correction to the local exchange lowers the Sn$^{2+}$ value by about 0.7 % and gives a difference of 88.0. Equation (3) was tested on this small difference: total energies recomputed with $\langle r^2\rangle$ raised and lowered by 30 % give 89.0 bohr$^{-3}$.

The difference divides as follows:

$$
\underbrace{92.1}_{\text{two 5s electrons}}+\underbrace{(-3.3)}_{\text{all inner shells}}
\simeq 88.9\ {\rm bohr}^{-3},
$$

within rounding. The 5s electrons supply the increase themselves, and the inner shells give back a few per cent of it. Relativity matters for the size. The 5s contribution is 2.4 times that found when the speed of light is raised twentyfold, which nearly removes relativistic effects.

Adding 5p electrons shows that electron count is not the cause. Throughout, 5p electrons are shared 1:2 between p$_{1/2}$ and p$_{3/2}$. Two 5p electrons added to Sn$^{4+}$ change the contact density by $-1.7$ bohr$^{-3}$ ($-0.7$ if both are placed in p$_{1/2}$). Added to Sn$^{2+}$, they change it by $-15.4$ bohr$^{-3}$. The large drop appears when 5s is occupied. This fits screening: 5p charge that lies inside part of the 5s orbital weakens the attraction on the 5s electrons, which then spread outwards. Resolved by orbital, the second change consists of $-15.2$ from the 5s electrons, $+0.4$ from the 5p electrons themselves and $-0.6$ from the inner shells.

## From ions to oxides

For the free ions, equation (4) gives

$$
0.0890\times88.9\simeq7.9\ {\rm mm/s},
$$

almost three times the observed separation. The sign is right, but the ionic picture exaggerates the size. In the solids tin shares electrons with oxygen. The bonds of SnO$_2$ return some 5s population to tin, and those of SnO remove some, so the contrast shrinks.

A simple covalent model uses atoms with fractional populations, 5s$^{1.8}$5p$^{0.6}$ for Sn(II) and 5s$^{1.0}$5p$^{1.2}$ for Sn(IV). These are round model values, neither measured nor derived from a crystal calculation. The contact-density difference can be built up in two steps:

- With 5p held at 0.6, raising 5s from 1.0 to 1.8 adds 30.1 bohr$^{-3}$.
- With 5s held at 1.0, lowering 5p from 1.2 to 0.6 adds 3.0 bohr$^{-3}$.

The total is 33.1 bohr$^{-3}$, and

$$
\delta_{\rm II}-\delta_{\rm IV}=0.0890\times33.1\simeq2.9\ {\rm mm/s},
$$

or about 240 neV in a photon energy of 24 keV. About nine tenths of this comes from the 5s population. The division depends somewhat on the order of the steps, because 5p electrons affect the contact density more when 5s is fuller.

The result lies near the observed 2.7 mm/s, but this does not confirm the chosen populations. Different pairs can give the same shift. The useful quantity is the slope. At fixed 5p population it is

$$
\frac{0.0890\times30.1}{0.8}\simeq3.3\ {\rm mm/s\ per\ 5s\ electron},
$$

so a 5s difference of about 0.8 electron would account for the observed separation. If the 5p populations also differ as in the model, they supply about 0.3 mm/s and the required 5s difference falls to about 0.7. The free-ion slope, $7.9/2\simeq4.0$ mm/s per electron, also gives about 0.7. A difference of two formal oxidation units thus corresponds, in these models, to less than one 5s electron.

## Why the nucleus must be larger when excited

The electrons fix only the second factor in (4). If the excited nucleus were smaller than the ground state, $\alpha$ would be negative and the same electrons would place SnO below SnO$_2$. The positive $\Delta\langle r^2\rangle$ used here is a nuclear input, not a result of the atomic calculation.

This affects how the argument may be used. Given the calculated $\bar n_{\rm II}>\bar n_{\rm IV}$, the observed order of the oxides implies $\Delta\langle r^2\rangle>0$. But a sign inferred from this pair cannot then serve to explain the same pair. For an explanation, the nuclear sign must come from other evidence.

The change of radius is small. Since $\Delta\langle r^2\rangle\simeq2R\,\Delta R$ for an rms radius $R$,

$$
\Delta R\simeq\frac{0.007\ {\rm fm}^2}{2\times4.6\ {\rm fm}}\simeq8\times10^{-4}\ {\rm fm}.
$$

It can be observed because the nuclear line is very narrow. A half-life of roughly 18 ns gives a natural width $\Gamma=\hbar\ln2/t_{1/2}\simeq25$ neV. Source and absorber each contribute a Lorentzian of this width, and convolution adds the widths, so the narrowest observed line is

$$
\frac{2\Gamma c}{E_\gamma}\simeq0.63\ {\rm mm/s}.
$$

The oxides are separated by about four such widths.

## What else moves the line

Atomic vibration shifts the line even when $\bar n$ is unchanged. A nucleus moving with velocity $\mathbf u$ receives a photon of laboratory energy $E$ at the energy

$$
E'=E\,\frac{1-u_\parallel/c}{\sqrt{1-u^2/c^2}}
\simeq E\left(1-\frac{u_\parallel}{c}+\frac{u^2}{2c^2}\right),
$$

where $u_\parallel$ is the component along the beam and a product of higher order has been dropped. The linear term averages to zero over many vibrations. Resonance then needs a laboratory energy lower by the fraction $\langle u^2\rangle/2c^2$, which is a velocity shift

$$
\delta_{\rm D}=-\frac{\langle u^2\rangle}{2c}\simeq-\frac{3k_BT}{2Mc},
$$

where $M$ is the mass of the tin atom and the last form is the classical limit. At 300 K, with a model Debye temperature of 200 K, this is $-0.11$ mm/s. Changing the Debye temperature to 300 K alters it by only 0.003 mm/s. At equal temperature the effect is negligible beside the oxide separation.

The crystal's electric charges were imitated by a neutralising charged sphere around each model atom, at rough Sn–O distances of 2.2 Å for Sn(II) and 2.05 Å for Sn(IV). The model shift changes by about 0.01 mm/s. Omitting correlation lowers it by about 0.07 mm/s. Neither estimate includes the compression of tin orbitals by neighbouring electron shells, or the actual bonding. The free-ion picture clearly fails for the real oxides, since it gives 7.9 mm/s where about 2.7 mm/s is observed.

## Reading a film spectrum

Measure the film and both reference oxides with the same source, velocity calibration and temperature. Equation (4) then applies without knowledge of the source's own contact density, and the vibrational shifts nearly cancel.

Sn(II) in SnO occupies a non-cubic site, and its line is a quadrupole doublet. The interaction moves the two excited sublevels by equal and opposite amounts, so the isomer shift is the midpoint of the two line positions. An intensity-weighted mean can be wrong in a textured film, where the two lines may differ in strength.

If separate Sn(II) and Sn(IV) components are resolved, their areas are not yet atomic fractions. For a thin absorber, the area $A_i$ is proportional to $N_i f_i$, where $N_i$ is the number of tin atoms and $f_i$ the fraction of absorption events without recoil. Hence

$$
\frac{N_{\rm II}}{N_{\rm II}+N_{\rm IV}}
=\frac{A_{\rm II}/f_{\rm II}}{A_{\rm II}/f_{\rm II}+A_{\rm IV}/f_{\rm IV}} .
$$

Equal recoil-free fractions should not be assumed, since the two oxides bind tin differently.

The shift should not be read as a direct count of oxidation state. Metallic tin lies at roughly 2.6 mm/s relative to SnO$_2$, close to SnO, although its formal oxidation state is zero. If a film may contain the metal, the doublet or a second method such as diffraction is needed to tell them apart. For a resist with tin–carbon bonds, a tin(IV) reference with similar bonding is a better baseline than SnO$_2$, because a change of ligand can alter the 5s population without reduction to Sn(II). The numerical output below gives the main computed values to more digits.

## Table of computed values

```
INPUTS (rough nuclear values; round model populations)
gamma energy: 24 keV
excited minus ground <r^2>: 0.007 fm^2
nuclear rms charge radius: 4.6 fm
excited-state half-life: 18 ns
rough observed SnO minus SnO2 shift: 2.7 mm/s
model Sn(II) populations 5s, 5p: 1.8, 0.6
model Sn(IV) populations 5s, 5p: 1.0, 1.2
CHECKS
Fermi nucleus, integral / formula: 1.00000000
largest relative error, Dirac levels: 5.4e-05
Mg energy, this solver: -199.1400 hartree
Mg energy, PySCF: -199.1394 hartree
Mg contact density, this solver: 1082.88 bohr^-3
Mg contact density, PySCF: 1081.17 bohr^-3
FREE IONS
Sn2+ contact density: 184123.44 bohr^-3
Sn4+ contact density: 184034.57 bohr^-3
difference from densities: 88.86 bohr^-3
difference from total energies: 88.97 bohr^-3
own density of the two 5s electrons: 92.13 bohr^-3
change of all inner shells: -3.27 bohr^-3
two 5p electrons added to Sn4+: -1.74 bohr^-3
two 5p electrons added to Sn2+: -15.44 bohr^-3
5s density, relativistic / 20-fold light speed: 2.40
SHIFTS
calibration constant: 0.0890 mm/s per bohr^-3
free-ion shift difference: 7.91 mm/s
model density difference: 33.10 bohr^-3
  part from 5s population: 30.06 bohr^-3
  part from 5p population: 3.04 bohr^-3
model shift difference: 2.95 mm/s
same in photon energy: 236 neV
shift per 5s electron: 3.34 mm/s
5s difference needed for observed shift: 0.81 electrons
NEGLECTED EFFECTS
shell radii, Sn(II) and Sn(IV): 2.2, 2.05 angstrom
shell charges, Sn(II) and Sn(IV): -1.6, -1.8 e
model shift with charged shells: 2.94 mm/s
model shift with exchange only: 2.88 mm/s
temperature: 300 K
model Debye temperatures: 200, 300 K
second-order Doppler, Sn(II): -0.1072 mm/s
second-order Doppler, Sn(II) - Sn(IV): 0.0029 mm/s
natural width of excited state: 25.3 neV
minimum observed linewidth: 0.63 mm/s
```
